# Pulse width and the energy to reach melting in a phase-change cell: test program

```python
"""Energy needed to just reach melting in a lumped phase-change memory cell.

Result under test: for a rectangular pulse of constant power and width w,
    E(w) = C * dT * (w/tau) / (1 - exp(-w/tau)),   tau = R*C,
so that E(50 ns)/E(5 ns) is about 6.3 when tau = 5 ns.
C: heat capacity, R: thermal resistance to ambient, dT: melting minus ambient.
Working units: ns, K, uW, fJ (1 uW * 1 ns = 1 fJ), nm.
Cell values are rough typical ones for a mushroom-type memory cell.
"""
import numpy as np
from scipy.constants import zero_Celsius
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfcx

tau = 5.0
resistance = 2.0                 # K/uW
capacity = tau / resistance      # fJ/K
ambient, melting = 300.0, 900.0  # K
rise_melt = melting - ambient
short, long = 5.0, 50.0          # pulse widths, ns


def run_pulse(power, width, edge=0.0, heat_gain=0.0, elec_gain=0.0):
    """Integrate the heat balance; return peak rise, supplied and lost heat.

    edge: linear rise and fall time, width being taken at half height.
    heat_gain, elec_gain: fractional growth of the thermal and electrical
    conductance between ambient and melting.
    """
    total = width + edge
    steps = max(40, 2 * int(round(10 * total)))
    dt = total / steps

    def supply(t, rise):
        shape = 1.0
        if edge > 0:
            shape = max(0.0, min(1.0, t / edge, (total - t) / edge))
        return power * shape * (1 + elec_gain * rise / rise_melt)

    def loss(rise):
        return rise / resistance * (1 + heat_gain * rise / rise_melt)

    def slope(t, rise):
        return (supply(t, rise) - loss(rise)) / capacity

    rises = [0.0]
    for i in range(steps):
        t, y = i * dt, rises[-1]
        k1 = slope(t, y)
        k2 = slope(t + dt / 2, y + dt * k1 / 2)
        k3 = slope(t + dt / 2, y + dt * k2 / 2)
        k4 = slope(t + dt, y + dt * k3)
        rises.append(y + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6)
    supplied = simpson([supply(i * dt, y) for i, y in enumerate(rises)], dx=dt)
    lost = simpson([loss(y) for y in rises], dx=dt)
    return max(rises), supplied, lost


def melt_pulse(width, **options):
    """Search for the power whose peak just reaches melting."""
    steady = rise_melt / resistance
    power = brentq(lambda p: run_pulse(p, width, **options)[0] - rise_melt,
                   0.3 * steady, (3 + 3 * tau / width) * steady, xtol=1e-8)
    peak, supplied, lost = run_pulse(power, width, **options)
    return power, supplied, lost


def energy_formula(width):
    x = width / tau
    return capacity * rise_melt * x / (-np.expm1(-x))


# Closed formulas against integration plus root search
stored = capacity * rise_melt
found = {}
for width in (0.05, short, 15.0, long, 200.0):
    power, supplied, lost = melt_pulse(width)
    found[width] = (power, supplied, lost)
    assert abs(supplied / energy_formula(width) - 1) < 1e-6
    assert abs(lost - (energy_formula(width) - stored)) < 1e-5 * supplied
p_short, e_short, lost_short = found[short]
p_long, e_long, lost_long = found[long]
ratio = e_long / e_short
assert abs(ratio - 10 * (1 - np.exp(-1)) / (1 - np.exp(-10))) < 1e-5
assert abs(ratio - 6.3) < 0.05

# Limits: adiabatic floor with first correction, and steady holding cost
assert abs(found[0.05][1] / stored - (1 + 0.05 / (2 * tau))) < 1e-4
assert abs(found[200.0][1] / (rise_melt * 200.0 / resistance) - 1) < 1e-6

# Power of one pulse used with the width of the other
peak_swap_long = ambient + run_pulse(p_short, long)[0]
peak_swap_short = ambient + run_pulse(p_long, short)[0]
assert peak_swap_long > melting > peak_swap_short


# Heat spreading: constant flux from a spherical surface into a medium
def sphere_response(x):
    """Surface rise over its steady value; x = diffusivity * time / radius^2."""
    return 1 - erfcx(np.sqrt(x))


def sphere_response_grid(x, cells=600, outer=60.0):
    """Same response from a finite-volume solution of radial diffusion."""
    face = np.geomspace(1.0, outer, cells + 1)
    centre = (face[1:] + face[:-1]) / 2
    volume = np.diff(face**3) / 3
    link = face[1:-1]**2 / np.diff(centre)
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += face[-1]**2 / (face[-1] - centre[-1])
    off = -link / np.sqrt(volume[1:] * volume[:-1])
    rates, modes = eigh_tridiagonal(diagonal / volume, off)
    first = np.sum(modes[0]**2 * (-np.expm1(-rates * x)) / rates) / volume[0]
    return first + (centre[0] - face[0])


x_short = brentq(lambda x: sphere_response(x) - (1 - np.exp(-short / tau)),
                 0.01, 50)
x_long = x_short * long / short
for x in (x_short, x_long):
    assert abs(sphere_response_grid(x) - sphere_response(x)) < 2e-3
ratio_sphere = (long / short) * sphere_response(x_short) / sphere_response(x_long)
assert ratio_sphere > ratio

conductivity = 1.0               # W/(m K), rough
heat_density = 1.5e6             # J/(m^3 K), rough
diffusivity = conductivity / heat_density * 1e9      # nm^2/ns
radius = np.sqrt(diffusivity * short / x_short)      # nm
sphere_resistance = 1e3 / (4 * np.pi * conductivity * radius)  # K/uW
cube_side = (capacity / (heat_density * 1e-12)) ** (1 / 3)     # nm


# Other neglected effects
def changed(**options):
    e5 = melt_pulse(short, **options)[1]
    e50 = melt_pulse(long, **options)[1]
    return e5, e50, e50 / e5


gain, edge = 0.20, 1.0
heat_case = changed(heat_gain=gain)
elec_case = changed(elec_gain=gain)
edge_case = changed(edge=edge)
assert heat_case[2] > ratio

dome_radius = 30.0               # nm
latent_density = 0.7e9           # J/m^3, rough
latent = 2 * np.pi / 3 * dome_radius**3 * latent_density * 1e-12  # fJ

hot_ambient = zero_Celsius + 85.0
cold_rise = rise_melt
rise_melt = melting - hot_ambient
hot_case = changed()
rise_melt = cold_rise
assert abs(hot_case[2] - ratio) < 1e-5
assert hot_case[0] < e_short

print(f"thermal time constant: {tau:.1f} ns")
print(f"thermal resistance: {resistance:.1f} K/uW")
print(f"heat capacity: {capacity:.2f} fJ/K")
print(f"ambient, melting: {ambient:.0f} K, {melting:.0f} K")
print(f"rise to melting: {rise_melt:.0f} K")
print(f"stored heat at melting: {stored/1e3:.3f} pJ")
for name, w, p, e, l in (("short", short, p_short, e_short, lost_short),
                         ("long", long, p_long, e_long, lost_long)):
    print(f"{name} pulse width: {w:.0f} ns")
    print(f"  fraction of steady rise: {-np.expm1(-w/tau):.6f}")
    print(f"  power: {p:.2f} uW")
    print(f"  energy: {e/1e3:.4f} pJ")
    print(f"  leaked heat: {l/1e3:.4f} pJ ({100*l/e:.1f} % of energy)")
print(f"energy ratio long/short: {ratio:.4f}")
print(f"power ratio short/long: {p_short/p_long:.4f}")
print(f"peak, short-pulse power for 50 ns: {peak_swap_long:.0f} K")
print(f"peak, long-pulse power for 5 ns: {peak_swap_short:.0f} K")
print("Neglected effects")
print(f"assumed heat conductivity: {conductivity:.1f} W/(m K)")
print(f"assumed heat capacity density: {heat_density/1e6:.1f} MJ/(m^3 K)")
print(f"cube holding the lumped capacity: side {cube_side:.0f} nm")
print(f"spreading: matched sphere radius {radius:.1f} nm")
print(f"spreading: sphere resistance {sphere_resistance:.2f} K/uW")
print(f"spreading: x at 5 ns {x_short:.3f}, at 50 ns {x_long:.2f}")
print(f"spreading: response at 5 ns {sphere_response(x_short):.4f}")
print(f"spreading: response at 50 ns {sphere_response(x_long):.4f}")
print(f"spreading: energy ratio {ratio_sphere:.2f}")
print(f"assumed conductance growth: {100*gain:.0f} %")
for name, case in (("thermal conductance growth", heat_case),
                   ("constant voltage, electrical growth", elec_case),
                   (f"edges of {edge:.0f} ns", edge_case),
                   (f"ambient {hot_ambient:.2f} K", hot_case)):
    print(f"{name}: {case[0]/1e3:.3f} pJ, {case[1]/1e3:.3f} pJ, "
          f"ratio {case[2]:.3f}")
print(f"molten dome radius: {dome_radius:.0f} nm")
print(f"assumed latent heat: {latent_density/1e9:.1f} GJ/m^3")
print(f"latent heat of dome: {latent/1e3:.4f} pJ "
      f"({100*latent/e_short:.1f} % of short-pulse energy)")
print("tests ok")
```

Printed output:

```
thermal time constant: 5.0 ns
thermal resistance: 2.0 K/uW
heat capacity: 2.50 fJ/K
ambient, melting: 300 K, 900 K
rise to melting: 600 K
stored heat at melting: 1.500 pJ
short pulse width: 5 ns
  fraction of steady rise: 0.632121
  power: 474.59 uW
  energy: 2.3730 pJ
  leaked heat: 0.8730 pJ (36.8 % of energy)
long pulse width: 50 ns
  fraction of steady rise: 0.999955
  power: 300.01 uW
  energy: 15.0007 pJ
  leaked heat: 13.5007 pJ (90.0 % of energy)
energy ratio long/short: 6.3215
power ratio short/long: 1.5819
peak, short-pulse power for 50 ns: 1249 K
peak, long-pulse power for 5 ns: 679 K
Neglected effects
assumed heat conductivity: 1.0 W/(m K)
assumed heat capacity density: 1.5 MJ/(m^3 K)
cube holding the lumped capacity: side 119 nm
spreading: matched sphere radius 46.2 nm
spreading: sphere resistance 1.72 K/uW
spreading: x at 5 ns 1.562, at 50 ns 15.62
spreading: response at 5 ns 0.6321
spreading: response at 50 ns 0.8614
spreading: energy ratio 7.34
assumed conductance growth: 20 %
thermal conductance growth: 2.533 pJ, 18.000 pJ, ratio 7.106
constant voltage, electrical growth: 2.339 pJ, 14.704 pJ, ratio 6.286
edges of 1 ns: 2.465 pJ, 15.001 pJ, ratio 6.085
ambient 358.15 K: 2.143 pJ, 13.547 pJ, ratio 6.321
molten dome radius: 30 nm
assumed latent heat: 0.7 GJ/m^3
latent heat of dome: 0.0396 pJ (1.7 % of short-pulse energy)
tests ok
```
